# Linear Thermal Shift of a Twofold-Degenerate Band Edge: a program that tests the result

```python
# Result under test: a twofold-degenerate level with matrix g*(Q1*sz + Q2*sx),
# Q1 and Q2 independent Gaussians of equal width s, has the mean upper
# eigenvalue sqrt(pi/2)*g*s: linear in the rms displacement.
# g: coupling, s: rms displacement of one mode, k: g*(zero-point width)/(hbar*w).
# Example: valence edge of a germanium cell whose edge lengths fluctuate;
# b: tetragonal deformation potential, e1, e2: volume-conserving strains,
# c11, c12: elastic constants, delta_so: spin-orbit splitting.
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.linalg import eigh_tridiagonal
from scipy.special import gamma

kB, hbar, eV = const.k, const.hbar, const.e
root_half_pi = np.sqrt(np.pi / 2)


def gaussian_grid(n, reach=7.0):
    """Midpoint grid with normalized weights of two unit Gaussians."""
    x = ((np.arange(n) + 0.5) / n * 2 - 1) * reach
    q1, q2 = np.meshgrid(x, x, indexing="ij")
    w = np.exp(-(q1**2 + q2**2) / 2)
    return q1.ravel(), q2.ravel(), (w / w.sum()).ravel()


def doublet_levels(q1, q2, offset=0.0):
    """Numerical eigenvalues of the two-state matrix, unit coupling."""
    h = np.empty((q1.size, 2, 2))
    h[:, 0, 0] = q1 + offset
    h[:, 1, 1] = -q1 - offset
    h[:, 0, 1] = h[:, 1, 0] = q2
    return np.linalg.eigvalsh(h)


# ---- mean, spread and centre of the doublet
q1, q2, weight = gaussian_grid(400)
levels = doublet_levels(q1, q2)
mean_upper = weight @ levels[:, 1]
var_upper = weight @ levels[:, 1]**2 - mean_upper**2
assert abs(mean_upper - root_half_pi) < 1e-5
assert abs(var_upper - (2 - np.pi / 2)) < 1e-4
assert abs(weight @ levels.mean(axis=1)) < 1e-10

# ---- a built-in splitting restores the quadratic law
built_in = 8.0
extra = weight @ doublet_levels(q1, q2, built_in)[:, 1] - built_in
assert abs(extra * 2 * built_in - 1) < 0.01  # next term is 1/(4*64)

# ---- thermal width of an oscillator from a finite-difference Hamiltonian
x = np.linspace(-12, 12, 901)
h = x[1] - x[0]
en, vec = eigh_tridiagonal(1 / h**2 + x**2 / 2, np.full(900, -0.5 / h**2))
tau = 1.3  # kT in units of hbar*w
boltz = np.exp(-(en - en[0]) / tau)
x2_grid = boltz @ (vec**2 * x[:, None]**2).sum(axis=0) / boltz.sum()
x2_formula = 0.5 / np.tanh(0.5 / tau)
assert abs(x2_grid / x2_formula - 1) < 1e-3


# ---- quantum line: sudden transition from the vibrational ground state
def chain_mean_abs(k, length):
    """Mean |energy| of the line, in hbar*w, from the tridiagonal chain."""
    i = np.arange(1, length)
    off = np.sqrt(2) * k * np.sqrt((i + 1) // 2)
    e, v = eigh_tridiagonal(np.arange(length, dtype=float), off)
    return v[0]**2 @ np.abs(e)


def direct_mean_abs(k, nmax):
    """Same quantity from the full matrix of two oscillators and doublet."""
    a = np.diag(np.sqrt(np.arange(1.0, nmax)), 1)
    one, num, pos = np.eye(nmax), np.diag(np.arange(float(nmax))), a + a.T
    sz, sx = np.diag([1.0, -1.0]), np.array([[0.0, 1.0], [1.0, 0.0]])
    ham = np.kron(np.kron(num, one) + np.kron(one, num), np.eye(2))
    ham += k * np.kron(np.kron(pos, one), sz)
    ham += k * np.kron(np.kron(one, pos), sx)
    e, v = np.linalg.eigh(ham)
    return v[0]**2 @ np.abs(e)


chain_half, direct_half = chain_mean_abs(0.5, 200), direct_mean_abs(0.5, 18)
assert abs(chain_half / direct_half - 1) < 1e-4
line = {k: chain_mean_abs(k, n)
        for k, n in ((0.02, 200), (0.1, 200), (0.5, 200),
                     (2.0, 300), (12.0, 1500))}
assert abs(line[0.02] / (4 * 0.02**2) - 1) < 0.01
assert abs(line[12.0] / (root_half_pi * 12) - 1) < 0.02


# ---- angular momentum matrices and the valence edge under strain
def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return (up + up.T) / 2, (up - up.T) / 2j, np.diag(m)


def six_band_means(width, b, delta_so):
    """Mean shift of the top level and of the top four levels, in eV."""
    orb = [np.kron(m, np.eye(2)) for m in spin_matrices(1)]
    spn = [np.kron(np.eye(3), m) for m in spin_matrices(0.5)]
    u1, u2, w = gaussian_grid(120)
    e1, e2 = width * u1, width * u2
    strain = (-e1 / np.sqrt(6) + e2 / np.sqrt(2),
              -e1 / np.sqrt(6) - e2 / np.sqrt(2), 2 * e1 / np.sqrt(6))
    ham = sum(-3 * b * s[:, None, None] * (o @ o) for s, o in zip(strain, orb))
    ham = ham + 2 * delta_so / 3 * sum(o @ s for o, s in zip(orb, spn))
    e = np.linalg.eigvalsh(ham) - delta_so / 3
    return w @ e[:, -1], w @ e[:, 2:].mean(axis=1)


# ---- rough typical parameters of germanium
b_pot, delta_so = -2.5, 0.29            # eV
c11, c12 = 129e9, 48e9                  # Pa
lattice = 0.566e-9                      # m
atom_mass = 72.63 * const.atomic_mass   # kg
optical_quantum = 0.037                 # eV
optical_coupling = 30.0                 # eV/nm, half-splitting
gap_slope = 0.4                         # meV/K, size near room temperature
temperature, cells = 300.0, 4
g_strain = abs(b_pot) * np.sqrt(1.5)    # eV per unit strain


def strain_width(T, n):
    return np.sqrt(kB * T / ((c11 - c12) * (n * lattice)**3))


def shape_shift(T, n):
    """Mean upward shift of the valence edge in meV."""
    return 1e3 * root_half_pi * g_strain * strain_width(T, n)


volume = (cells * lattice)**3
width = strain_width(temperature, cells)
stiff = np.full((3, 3), c12) + np.eye(3) * (c11 - c12)
cov = kB * temperature / volume * np.linalg.inv(stiff)
for mode in (np.array([-1, -1, 2]) / np.sqrt(6),
             np.array([1, -1, 0]) / np.sqrt(2)):
    assert abs(mode @ cov @ mode / width**2 - 1) < 1e-10

shift = shape_shift(temperature, cells)
coupling_energy = 1e3 * g_strain * width
far_split_off, _ = six_band_means(width, b_pot, 1e4)
assert abs(1e3 * far_split_off / shift - 1) < 1e-3
top_six, centre_six = (1e3 * v for v in six_band_means(width, b_pot, delta_so))
centre_formula = 2 * coupling_energy**2 / (1e3 * delta_so)
assert abs(centre_six / centre_formula - 1) < 0.03  # fourth-order terms
centre_half = 1e3 * six_band_means(width / 2, b_pot, delta_so)[1]
assert abs(centre_six / centre_half / 4 - 1) < 0.03

# ---- optical modes: three more matrices that anticommute with the strain pair
jx, jy, jz = spin_matrices(1.5)
five = [jz @ jz - 1.25 * np.eye(4), (jx @ jx - jy @ jy) / np.sqrt(3)]
five += [(p @ q + q @ p) / np.sqrt(3) for p, q in ((jy, jz), (jz, jx), (jx, jy))]
for coeff in np.random.default_rng(5).normal(size=(20, 5)):
    e = np.linalg.eigvalsh(sum(c * m for c, m in zip(coeff, five)))
    r = np.linalg.norm(coeff)
    assert np.allclose(e, [-r, -r, r, r], atol=1e-10)


def mean_norm_two_plus_three(s2, s3):
    """Mean length of a vector with two widths s2 and three widths s3."""
    def integrand(v, u):
        density = u * np.sqrt(2 / np.pi) * v**2 * np.exp(-(u**2 + v**2) / 2)
        return density * np.hypot(s2 * u, s3 * v)
    return dblquad(integrand, 0, 9, 0, 9)[0]


chi_five = np.sqrt(2) * gamma(3) / gamma(2.5)
assert abs(mean_norm_two_plus_three(1, 1) / chi_five - 1) < 1e-6
primitive_cells = 4 * cells**3
omega = optical_quantum * eV / hbar
u_width = np.sqrt(hbar / (2 * atom_mass / 2 * omega * primitive_cells)
                  / np.tanh(optical_quantum * eV / (2 * kB * temperature)))
optical_energy = 1e3 * optical_coupling * u_width * 1e9
shift_with_optical = mean_norm_two_plus_three(coupling_energy, optical_energy)

# ---- built-in biaxial strain, and the quantum of the shape motion
film_strain = 0.002
film_half = 1e3 * abs(b_pot) * film_strain * (1 + 2 * c12 / c11)
film_levels = doublet_levels(q1, q2, film_half / coupling_energy)[:, 1]
film_extra = coupling_energy * (weight @ film_levels) - film_half
density = 8 * atom_mass / lattice**3
sound = np.sqrt((c11 - c12) / (2 * density))
shape_quantum = 1e3 * hbar * np.pi * sound / (cells * lattice) / eV
half_ratio = shape_quantum * 1e-3 * eV / (2 * kB * temperature)
freezing = np.sqrt(half_ratio / np.tanh(half_ratio)) - 1

print("GENERAL RESULTS (units of g*s unless stated)")
print(f"mean upper eigenvalue, grid: {mean_upper:.5f}")
print(f"mean upper eigenvalue, formula: {root_half_pi:.5f}")
print(f"same in units of g*R (R = total rms): {mean_upper/np.sqrt(2):.5f}")
print(f"standard deviation of upper eigenvalue: {np.sqrt(var_upper):.4f}")
print(f"extra shift at built-in half-splitting {built_in:.0f}: {extra:.5f}")
print(f"quadratic formula for it: {1/(2*built_in):.5f}")
print(f"oscillator <x^2> at kT = {tau} hbar*w, grid: {x2_grid:.4f} hbar/(m*w)")
print(f"same from coth formula: {x2_formula:.4f} hbar/(m*w)")
print("QUANTUM LINE: k, mean |E| in hbar*w, ratio to static law")
for k, value in line.items():
    print(f"k = {k:5.2f}: {value:9.5f}  {value/(root_half_pi*k):.4f}")
print(f"k = 0.5 by direct two-oscillator matrix: {direct_half:.5f} hbar*w")
print("GERMANIUM CELL, rough typical parameters; shifts from edge lengths only, no split-off band")
print(f"b = {b_pot} eV, spin-orbit splitting = {delta_so} eV")
print(f"C11 = {c11/1e9:.0f} GPa, C12 = {c12/1e9:.0f} GPa")
print(f"lattice constant = {lattice*1e9:.3f} nm, T = {temperature:.0f} K")
print(f"atoms in cell: {8*cells**3}, cell edge: {cells*lattice*1e9:.3f} nm")
print(f"cell volume: {volume*1e27:.2f} nm^3")
print(f"thermal energy kT: {1e3*kB*temperature/eV:.2f} meV")
print(f"rms of each strain: {100*width:.4f} percent")
print(f"coupling per unit strain g: {g_strain:.3f} eV")
print(f"coupling energy g*s: {coupling_energy:.3f} meV")
print(f"mean upward edge shift: {shift:.3f} meV = {shift/1e3:.6f} eV")
print(f"standard deviation from volume-conserving strains alone: {coupling_energy*np.sqrt(var_upper):.3f} meV")
for T in (150, 600):
    print(f"shift at {T} K, same cell: {shape_shift(T, cells):.3f} meV")
for n in (2, 8):
    print(f"shift at 300 K, {8*n**3} atoms: {shape_shift(300, n):.3f} meV")
print("NEGLECTED EFFECTS, same cell at 300 K")
print(f"top-level shift with split-off band: {top_six:.3f} meV")
print(f"mean shift of four edge states: {centre_six:.4f} meV")
print(f"quadratic formula for that mean: {centre_formula:.4f} meV")
print(f"optical quantum: {1e3*optical_quantum:.0f} meV (rough)")
print(f"optical coupling: {optical_coupling:.0f} eV/nm (rough)")
print(f"rms optical displacement per component: {u_width*1e9:.3e} nm")
print(f"optical coupling energy per component: {optical_energy:.2f} meV")
print(f"static mean shift, strain and optical modes, no split-off band: {shift_with_optical:.2f} meV")
print(f"built-in biaxial strain in a cube face: {100*film_strain:.1f} percent (rough)")
print(f"its half-splitting: {film_half:.2f} meV")
print(f"extra thermal shift on top of it, no split-off band: {film_extra:.3f} meV")
print(f"shear sound speed used: {sound:.0f} m/s")
print(f"quantum of shape motion: {shape_quantum:.2f} meV")
print(f"coupling energy / that quantum: {coupling_energy/shape_quantum:.2f}")
print(f"quantum change of the width: {100*freezing:.3f} percent")
print(f"slope of shift from edge-length strains: {shift/(2*temperature):.4f} meV/K")
print(f"size of ordinary gap slope: {gap_slope} meV/K (rough)")
print("finished without a failed check")
```

Output:

```
GENERAL RESULTS (units of g*s unless stated)
mean upper eigenvalue, grid: 1.25331
mean upper eigenvalue, formula: 1.25331
same in units of g*R (R = total rms): 0.88623
standard deviation of upper eigenvalue: 0.6551
extra shift at built-in half-splitting 8: 0.06275
quadratic formula for it: 0.06250
oscillator <x^2> at kT = 1.3 hbar*w, grid: 1.3634 hbar/(m*w)
same from coth formula: 1.3635 hbar/(m*w)
QUANTUM LINE: k, mean |E| in hbar*w, ratio to static law
k =  0.02:   0.00160  0.0638
k =  0.10:   0.03884  0.3099
k =  0.50:   0.60267  0.9617
k =  2.00:   2.44859  0.9768
k = 12.00:  14.95584  0.9944
k = 0.5 by direct two-oscillator matrix: 0.60267 hbar*w
GERMANIUM CELL, rough typical parameters; shifts from edge lengths only, no split-off band
b = -2.5 eV, spin-orbit splitting = 0.29 eV
C11 = 129 GPa, C12 = 48 GPa
lattice constant = 0.566 nm, T = 300 K
atoms in cell: 512, cell edge: 2.264 nm
cell volume: 11.60 nm^3
thermal energy kT: 25.85 meV
rms of each strain: 0.2099 percent
coupling per unit strain g: 3.062 eV
coupling energy g*s: 6.427 meV
mean upward edge shift: 8.055 meV = 0.008055 eV
standard deviation from volume-conserving strains alone: 4.211 meV
shift at 150 K, same cell: 5.696 meV
shift at 600 K, same cell: 11.392 meV
shift at 300 K, 64 atoms: 22.784 meV
shift at 300 K, 4096 atoms: 2.848 meV
NEGLECTED EFFECTS, same cell at 300 K
top-level shift with split-off band: 8.331 meV
mean shift of four edge states: 0.2843 meV
quadratic formula for that mean: 0.2849 meV
optical quantum: 37 meV (rough)
optical coupling: 30 eV/nm (rough)
rms optical displacement per component: 3.145e-04 nm
optical coupling energy per component: 9.44 meV
static mean shift, strain and optical modes, no split-off band: 17.72 meV
built-in biaxial strain in a cube face: 0.2 percent (rough)
its half-splitting: 8.72 meV
extra thermal shift on top of it, no split-off band: 2.673 meV
shear sound speed used: 2759 m/s
quantum of shape motion: 2.52 meV
coupling energy / that quantum: 2.55
quantum change of the width: 0.040 percent
slope of shift from edge-length strains: 0.0134 meV/K
size of ordinary gap slope: 0.4 meV/K (rough)
finished without a failed check
```
